# Why a Thin AlN Interlayer Raises Low-Temperature AlGaN/GaN Channel Mobility

**Q.** I have two AlGaN/GaN wafers with the same channel density. One has about a nanometre of AlN between the GaN and the AlGaN, and it has the higher mobility at low temperature. The electrons live in the GaN in both. Why should they care?

**A.** They do not live entirely in the GaN. The subband function $\psi(z)$, with GaN at $z>0$, has a tail in the barrier, and there the cations are randomly Al or Ga. We need the scattering rate caused by that tail, and then the change in the tail when AlN is inserted.

I use Gaussian units, an isotropic parabolic mass $m$ and one occupied subband. Let an Al site have potential $U$ relative to a Ga site, over the volume $\Omega$ per cation. If a fraction $x$ of the sites is Al, the mean potential $xU$ is the band step of the barrier. The same $U$ thus fixes both the step and the disorder, which is a model assumption.

**Q.** How does the disorder become a rate?

**A.** Let $c_j=1$ on an Al site and $0$ on a Ga site. Since $c_j^2=c_j$, the variance is $\langle c_j^2\rangle-\langle c_j\rangle^2=x-x^2=x(1-x)$. With plane waves in area $A$, the fluctuation about the mean has the matrix element

$$M(\mathbf q)=\frac{U\Omega}{A}\sum_j(c_j-x)\,|\psi(z_j)|^2e^{-i\mathbf q\cdot\mathbf r_j}.$$

For independent sites, the cross terms of $|M|^2$ average to zero:

$$\langle|M|^2\rangle=\frac{U^2\Omega^2}{A^2}x(1-x)\sum_j|\psi(z_j)|^4
=\frac{U^2\Omega}{A}x(1-x)\,I,\qquad I=\int_{\rm alloy}|\psi|^4dz .$$

The last step replaces $\Omega\sum_j$ by $A\int dz$. The fourth power appears because each site contributes its local density to the amplitude, and the amplitude is squared.

The golden rule, weighted for momentum loss, is

$$\frac1\tau=\frac{2\pi}{\hbar}\sum_{\mathbf k'}\langle|M|^2\rangle(1-\cos\theta)\,\delta(E_{k'}-E_k).$$

Spin is conserved, so $\sum_{\mathbf k'}=A\int k'dk'd\theta/(2\pi)^2$, and $k'dk'=m\,dE'/\hbar^2$. The matrix element is independent of angle, and $\int_0^{2\pi}(1-\cos\theta)d\theta=2\pi$. Hence

$$\frac1\tau=\frac{2\pi}{\hbar}\,A\langle|M|^2\rangle\frac{m}{2\pi\hbar^2}
=\frac{m\Omega U^2}{\hbar^3}\,x(1-x)\,I .$$

This is the unscreened Born result.

**Q.** Is it safe to replace discrete atoms by an integral when the tail is so short?

**A.** I tested that on a random lattice: ten cation layers of $256\times256$ sites, averaged over 120 samples, with an explicit sum over final states. The in-plane lattice was square, with the true area per cation, and each site's potential was spread evenly over the thickness of its layer. The rate was 0.967 of the formula.

Most of that deficit is expected. For a density falling as $e^{-2\kappa|z|}$ and layers of thickness $b$, the sum of squared layer probabilities, divided by $b\int|\psi|^4dz$, is

$$\frac{(1-e^{-2\kappa b})^2/[4\kappa^2(1-e^{-4\kappa b})]}{b/(4\kappa)}=\frac{\tanh\kappa b}{\kappa b}.$$

With $b=0.259$ nm and the value $\kappa=1.135$ nm$^{-1}$ found below, this is 0.97.

So the integral is safe for site potentials that fill their layer. If they were concentrated on the atomic planes, the mean barrier would sit on those planes too, so $\psi$ must be solved again in that comb. The ratio is then 0.92 with the first plane half a layer from the polarization sheet, and 0.99 or 0.85 with it at a quarter or three quarters of a layer. The discrete lattice therefore lowers the rate without AlN by up to about 15 %, which is small beside the suppression found below.

**Q.** What sets the size of the tail?

**A.** Start with its value at the interface. In a bound stationary state the mean momentum is constant, so the mean force vanishes: $\langle dV/dz\rangle=0$ (for a uniform mass). Without AlN, the potential energy contains the step $xU$ on the left, whose derivative is $-xU\delta(z)$. Therefore

$$xU|\psi(0)|^2=f_G-f_B,$$

where $f_G$ is the contribution of the smooth slope in GaN and $f_B$ that of the oppositely directed slope in the barrier.

Poisson's equation gives $f_G$. Let $n$ be the channel density, $n_d$ the sheet density of negative acceptors deeper in the buffer, and $\varepsilon$ the dielectric constant, taken equal in all layers. If $N_>(z)$ is the probability to the right of $z$, then in GaN

$$\frac{dV}{dz}=\frac{4\pi e^2}{\varepsilon}\,[n_d+nN_>(z)].$$

Because $dN_>/dz=-|\psi|^2$, we have $\int_0^\infty|\psi|^2N_>dz=P_G^2/2$, with $P_G$ the probability in GaN. So

$$f_G=\frac{4\pi e^2}{\varepsilon}\left(n_dP_G+\frac{nP_G^2}{2}\right).$$

The factor one half arises because an electron feels, on average, half of the other channel electrons to its right. At given densities $f_G$ hardly depends on the barrier, so a higher step must be met by a smaller $|\psi(0)|^2$.

**Q.** And how far does it reach?

**A.** In a flat barrier $\psi=\psi(0)e^{\kappa z}$ for $z<0$, with $\kappa=\sqrt{2m(xU-E_0)}/\hbar$. Integrating the second and fourth powers gives

$$P=\frac{|\psi(0)|^2}{2\kappa},\qquad I=\frac{|\psi(0)|^4}{4\kappa}=\kappa P^2 .$$

Neglect $f_B$ and insert $|\psi(0)|^2=f_G/(xU)$ into the rate:

$$\frac1\tau\simeq\frac{m\Omega}{\hbar^3}\,\frac{1-x}{x}\,\frac{f_G^2}{4\kappa}.$$

The explicit $U^2$ has cancelled: stronger disorder comes with a higher step that keeps the electron out. The rate vanishes as $x\to1$, where the barrier is pure AlN. The formula fails at small $x$, when $E_0$ approaches the barrier edge and the tail becomes long.

**Q.** Put numbers on my wafer without AlN.

**A.** I take rough typical parameters: $m=0.2m_0$, $\varepsilon=9$, $x=0.25$, $U=1.9$ eV, $n=5\times10^{12}$ cm$^{-2}$ and $n_d=2\times10^{12}$ cm$^{-2}$. The positive polarization sheet at the AlGaN/GaN interface is $1.25\times10^{13}$ cm$^{-2}$. A self-consistent Hartree solution gives $E_0=0.230$ eV above the GaN edge at the interface. The next subband is 142 meV higher, while the Fermi energy is 60 meV above $E_0$, so one subband is filled. A local-density exchange-correlation term, left out here, would widen that spacing to 158 meV and lower the alloy rate found below by about 2 %.

With $4\pi e^2/\varepsilon=2.01$ eV nm and $P_G=0.939$,

$$f_G=2.01\,(0.02\times0.939+0.05\times0.939^2/2)=0.082\ \text{eV/nm}.$$

The barrier slope, 0.111 eV/nm, times the barrier probability 0.061 gives $f_B=0.007$ eV/nm. Thus $|\psi(0)|^2=0.075/0.475=0.158$ nm$^{-1}$, in agreement with the solution.

The flat formula gives $I=0.158^2/(4\times1.135)=5.5\times10^{-3}$ nm$^{-1}$. The full value is $4.93\times10^{-3}$, lower because the barrier edge rises away from the interface and shortens the tail. With $\Omega=0.02285$ nm$^3$ and $\hbar^2/m=0.381$ eV nm$^2$,

$$\frac{\hbar}{\tau}=\frac{0.02285\times1.9^2\times0.1875\times4.93\times10^{-3}}{0.381}=2.0\times10^{-4}\ \text{eV}.$$

Hence $1/\tau=3.0\times10^{11}$ s$^{-1}$, and $\mu=e\tau/m$ is $2.9\times10^4$ cm$^2$/Vs. The Fermi wavevector times the mean free path is about 600, so successive scattering events are well separated. The Born treatment also needs each single site to scatter weakly. Treating a site as a sphere of volume $\Omega$ and solving its low-energy scattering exactly lowers the rate by about 11 % if the site potential is measured from the mean crystal, and by about 21 % if it is measured from GaN. The Born result is therefore good to roughly 10 to 20 %.

**Q.** Now insert the AlN.

**A.** Let it be pure, with thickness $t$. Its own cations are all Al, so $x(1-x)=0$ there, and only the density beyond $-t$ sees alloy disorder. Treat both layers as flat, with decay constants $\kappa_1$ in AlN and $\kappa_2$ in AlGaN. In the AlGaN $\psi\propto e^{\kappa_2z}$, so $\psi'(-t)=\kappa_2\psi(-t)$. The AlN solution with that value and slope is

$$\psi(z)=\psi(-t)\left[\cosh\kappa_1(z+t)+\frac{\kappa_2}{\kappa_1}\sinh\kappa_1(z+t)\right].$$

Setting $z=0$ gives the amplitude ratio

$$T=\frac{\psi(-t)}{\psi(0)}=\frac{1}{\cosh\kappa_1t+(\kappa_2/\kappa_1)\sinh\kappa_1t},\qquad
I=\frac{|\psi(0)|^4T^4}{4\kappa_2}.$$

For $t\to0$, $T\to1$ and the single-barrier result returns. For $\kappa_1t\gg1$, $T\to2\kappa_1e^{-\kappa_1t}/(\kappa_1+\kappa_2)$, so the rate falls as $e^{-4\kappa_1t}$. Against diagonalized flat-barrier models, with and without an interlayer, the formulas for $P$ and $I$ erred by at most 0.22 %.

**Q.** But AlN is strongly polarized. It will not be flat.

**A.** Its polarization sheet on GaN is taken as $5\times10^{13}$ cm$^{-2}$. After subtracting $n+n_d$, there remain 0.43 charges per nm$^2$, so the electron energy rises away from the channel by $2.01\times0.43=0.865$ eV/nm, a field of 8.65 MV/cm. Behind 1 nm of AlN the AlGaN edge therefore lies at $0.475+0.865=1.34$ eV instead of 0.475 eV.

For an estimate I use the mean AlN edge, $1.9+0.43=2.33$ eV, and the AlGaN edge at $-t$. With $E_0=0.279$ eV,

$$\kappa_1=\sqrt{2(2.33-0.279)/0.381}=3.28,\quad
\kappa_2=\sqrt{2(1.34-0.279)/0.381}=2.36\ \text{nm}^{-1}.$$

These give $T=0.0436$. The solution has $|\psi(0)|^2=0.0439$ nm$^{-1}$, smaller than before by 3.6. The step is four times higher, but $f_G$ has risen slightly, to 0.0895 eV/nm, because more of the charge is in GaN. Then

$$I\simeq\frac{0.0439^2\times0.0436^4}{4\times2.36}=7.4\times10^{-10}\ \text{nm}^{-1}.$$

The full solution gives $6.1\times10^{-10}$, so the estimate is 21 % high. Halving the mesh spacing from 0.02 nm changes the full rate by 0.3 % with AlN and 0.06 % without. The AlGaN probability has dropped from 6.1 % to 0.0016 %, while 0.7 % sits harmlessly in the AlN. The alloy-limited mobility is now $2\times10^{11}$ cm$^2$/Vs. That is no attainable mobility; it says that this mechanism has disappeared from the budget.

**Q.** Which matters most: the height, the purity or the field?

**A.** They can be separated by counterfactual cases.

- If the AlN were as disordered as the AlGaN, with its potential unchanged, the rate would still fall 31-fold. The smaller interface density gives $(0.158/0.0439)^2=13$, and the shorter tail gives the rest.
- If the original wavefunction were kept and the first nanometre of barrier merely lost its disorder, the rate would fall 244-fold.
- Giving the AlN interlayer its full polarization sheet, rather than that of the AlGaN, reduces the AlGaN integral by a further factor of 15.

These factors do not multiply to the total, because the higher step also steepens the decay through the clean layer. Any one of the first two would already make alloy scattering minor here.

**Q.** Then should I grow the AlN thicker?

**A.** Not for this purpose. The alloy-limited mobility is already $1.2\times10^8$ cm$^2$/Vs at 0.5 nm. What you measure also contains the other scattering. At low temperature the carriers at the Fermi energy carry the current, and the averaged squared matrix elements of independent disorders add, so the rates add:

$$\frac1\mu=\frac1{\mu_{\rm alloy}}+\frac1{\mu_{\rm other}},\qquad
\text{gain}=1+\frac{\mu_{\rm other}}{\mu_{\rm alloy}},$$

the gain being for complete removal of the alloy term with $\mu_{\rm other}$ unchanged. Assuming $\mu_{\rm other}=3\times10^4$ cm$^2$/Vs, the total rises from $1.47\times10^4$ to $3.0\times10^4$, a factor of 2.0. If impurities or dislocations had limited the first wafer to a much lower mobility, the interlayer would have done little.

**Q.** Don't the channel electrons screen the alloy disorder?

**A.** They do. In static linear response $M$ is divided by

$$\epsilon_s(q)=1+\frac{2me^2}{\varepsilon\hbar^2q}\iint|\psi(z)|^2|\psi(z')|^2e^{-q|z-z'|}dz\,dz',$$

valid at zero temperature for $q\le2k_F$, the range that elastic scattering uses. The prefactor is the Coulomb interaction $2\pi e^2/\varepsilon q$ times the density of states $m/\pi\hbar^2$ of both spins. The alloy rate without AlN is multiplied by 0.51, so its mobility becomes $5.7\times10^4$ cm$^2$/Vs and the gain drops to $1+3.0/5.7=1.5$. The explanation survives; the factor of two does not.

**Q.** My grower says the interlayer may contain gallium and may not be uniform.

**A.** Gallium is tolerable in this model. With its step, polarization and disorder all recalculated, an interlayer with 90 % Al gives an alloy-limited mobility of $1.5\times10^6$ cm$^2$/Vs, and one with 50 % Al gives $1.2\times10^5$. Even the latter is four times the value without an interlayer.

Non-uniform thickness is more serious. Displace interface $i$, at $z_i$, by a small height $h$ with in-plane wavevector $q$. The band step $\Delta_i$ (left minus right) moves, and so does the polarization sheet $\sigma_i$, whose potential energy is $-(2\pi e^2\sigma_i/\varepsilon q)e^{-q|z-z_i|}$. Differentiating with respect to $z_i$ gives the energy change per unit height

$$G_i=\Delta_i|\psi(z_i)|^2-\frac{2\pi e^2\sigma_i}{\varepsilon}\int|\psi|^2\,{\rm sgn}(z-z_i)\,e^{-q|z-z_i|}dz .$$

The two AlN faces carry sheets of $+5.0$ and $-3.75\times10^{13}$ cm$^{-2}$. If both faces undulate together, the amplitudes $G_i$ add: the two sheet terms partly cancel, and the band-step term opposes what remains of them. If the faces undulate independently, the squares add and one face cannot offset the other.

For Gaussian roughness of rms height $h_0$ and correlation length $L$, the mean squared height component is $\pi h_0^2L^2e^{-q^2L^2/4}/A$. The golden rule, now with an angle-dependent matrix element and $q=2k_F\sin(\theta/2)$, gives

$$\frac1\tau=\frac{m}{\hbar^3}\frac1\pi\int_0^\pi(1-\cos\theta)\,\pi h_0^2L^2e^{-q^2L^2/4}\,\frac{G^2}{\epsilon_s^2}\,d\theta,$$

with $G^2=(\sum_iG_i)^2$ or $\sum_iG_i^2$ in the two cases. For $h_0=0.1$ nm and $L=5$ nm, the roughness-limited mobility is $5.6\times10^5$ cm$^2$/Vs without AlN and $4.6\times10^5$ with conformal faces, but $1.5\times10^4$ with independent faces. The two high values rest on a near-cancellation of step and sheet terms (without AlN, $G$ changes sign between $q=0.2$ and $0.4$ nm$^{-1}$), so they are only orders of magnitude. Changing the AlGaN sheet by $\pm20$ % moves the first between $2.9\times10^5$ and $1.2\times10^6$. Changing the AlN sheet by $\pm20$ % moves the conformal value between $2.0\times10^5$ and $1.5\times10^6$, and the independent one between $0.9\times10^4$ and $3.1\times10^4$.

In the last case the total with AlN is $1/(1/30000+1/15100)\simeq1.0\times10^4$ cm$^2$/Vs, below the wafer without it. Since the roughness rate scales as $h_0^2$, equating the totals of the two wafers, with screened alloy scattering, puts break-even near $h_0=0.05$ nm for this $L$ and background. For $L$ from 1.5 to 10 nm that limit lies between 0.05 and 0.08 nm. At this density the interlayer helps in this model if independent faces are smoother than that, or if its faces follow each other with $h_0$ below about 0.7 nm at $L=5$ nm. The limit depends strongly on density: at $n=10^{13}$ cm$^{-2}$, with the same $L$ and background, break-even rises to about 0.2 nm; it is 0.4 nm at $L=3$ nm, and at $L=1.5$ nm there is no limit.

**Q.** How close is all this to a real transistor structure?

**A.** A 1 nm interlayer and $x=0.25$ are ordinary choices. The channel density is low: many such structures have roughly $10^{13}$ cm$^{-2}$. Doubling $n$ at fixed $n_d$ raises $n_d+n/2$ from 4.5 to $7\times10^{12}$ cm$^{-2}$. At fixed $\kappa$ the alloy rate without AlN then grows by about $(7/4.5)^2=2.4$; the full solution gives 2.7. This makes the interlayer more valuable. The second subband is still empty in this model: without AlN it lies 158 meV above the first, against a Fermi energy of 120 meV. This high-density case keeps $x$, the sheet and $n_d$ fixed, which leaves the barrier almost flat. Without AlN and with 10 nm of AlGaN the surface band edge would lie only 0.17 eV above the Fermi level, against 1.29 eV at the lower density, and keeping 1.29 eV would need about 120 nm. A thin-barrier wafer at $10^{13}$ cm$^{-2}$ needs a larger sheet or doping, so the numbers given for that density show the trend, not a specific wafer.

I also held the density equal in both wafers, as you did. If instead the surface potential is fixed, with AlGaN thickness $d$, the extra potential drop in the AlN must be offset by added channel charge. Neglecting the shifts of the subband and Fermi energies,

$$(\sigma_{\rm AlN}-n-n_d)\,t=\Delta n\,(d+t),\qquad
\Delta n=\frac{0.43\times1}{11}\ \text{nm}^{-2}=3.9\times10^{12}\ \text{cm}^{-2}$$

for $d=10$ nm. Including those shifts lowers the rise to $3.2\times10^{12}$ cm$^{-2}$. A comparison of as-grown wafers therefore mixes two changes.

The tunnelling mass in AlN is uncertain too. Values from 0.14 to $0.30m_0$ move the alloy-limited mobility from $4\times10^{10}$ to $3\times10^{12}$ cm$^2$/Vs, with no visible effect on the total.

**Q.** And at room temperature?

**A.** Phonons then dominate. Adding a rough phonon-limited mobility of 2000 cm$^2$/Vs to the unscreened low-temperature totals gives 1760 without AlN and 1880 with it, a gain of about 6 %. This is a size estimate, since the other rates also change with temperature. It also belongs to the low channel density chosen here: at $n=10^{13}$ cm$^{-2}$ the same estimate gives about 18 %. With the alloy scattering screened as above, the two gains are about 3 % and 12 %. In this model the interlayer's relative effect on mobility is larger in the cold, but at high density it need not be negligible at room temperature. The numerical output lists the values for both structures.

## Table of computed values

```
Inputs: m/m0 0.2, eps 9.0, x 0.25, U 1.9 eV
Channel n 5.0e+12, buffer n_d 2.0e+12 cm^-2
Polarization sheet: AlN 5.00e+13, AlGaN 1.25e+13 cm^-2
Lattice a 0.319, c 0.5185 nm; Omega 0.02285 nm^3
Interlayer 1.0 nm, AlGaN barrier 10.0 nm
AlGaN step xU 0.475 eV; AlN step 1.900 eV
Field: AlN 8.65, AlGaN 1.11 MV/cm
AlGaN edge behind AlN 1.340 eV
k_F 0.5605 nm^-1; E_F-E0 59.8 meV; E_F/k_B 694 K
[no AlN] E0 0.2297 eV; E1-E0 142.2 meV
[no AlN] psi(0)^2 0.1584 nm^-1; GaN force 0.0821 eV/nm
[no AlN] step*psi(0)^2 0.0753 eV/nm
[no AlN] probability: AlGaN 6.054e-02, AlN 0.000e+00
[no AlN] int psi^4 in AlGaN 4.934e-03 nm^-1
[no AlN] kappa1 1.135, kappa2 1.135 nm^-1, T 1.000e+00
[no AlN] matching estimate/full integral 1.121
[AlN] E0 0.2785 eV; E1-E0 145.0 meV
[AlN] psi(0)^2 0.0439 nm^-1; GaN force 0.0895 eV/nm
[AlN] step*psi(0)^2 0.0835 eV/nm
[AlN] probability: AlGaN 1.590e-05, AlN 7.006e-03
[AlN] int psi^4 in AlGaN 6.134e-10 nm^-1
[AlN] kappa1 3.283, kappa2 2.360 nm^-1, T 4.363e-02
[AlN] matching estimate/full integral 1.208
Alloy hbar/tau: no AlN 2.003e-04, AlN 2.490e-11 eV
Alloy rate 1/tau: no AlN 3.043e+11, AlN 3.783e+04 s^-1
Alloy mobility: no AlN 2.890e+04, AlN 2.325e+11 cm2/Vs
k_F * mean free path, no AlN 598
Random lattice rate/formula 0.967
Largest flat-barrier formula error 0.215 %
Mesh 0.02->0.01 nm rate shift: no AlN 0.056, AlN 0.316 %
Rate cut if AlN were as disordered as AlGaN 31.4 x
Rate cut by 1 nm disorder-free AlGaN-height spacer 244.0 x
Further cut by extra AlN polarization field 15.5 x
AlN 0.5 nm: alloy mobility 1.155e+08 cm2/Vs
AlN 1.0 nm: alloy mobility 2.325e+11 cm2/Vs
AlN 1.5 nm: alloy mobility 6.934e+14 cm2/Vs
Interlayer Al fraction 0.9: alloy mobility 1.459e+06 cm2/Vs
Interlayer Al fraction 0.5: alloy mobility 1.211e+05 cm2/Vs
AlN tunnelling mass 0.14 m0: alloy mobility 3.822e+10 cm2/Vs
AlN tunnelling mass 0.3 m0: alloy mobility 3.277e+12 cm2/Vs
Assumed other low-T mobility 3.0e+04 cm2/Vs
Total low-T: no AlN 14720, AlN 30000 cm2/Vs; gain 2.04
With rough 300 K phonon 2000: 1761 -> 1875 cm2/Vs
Screened/unscreened alloy rate, no AlN 0.511
Roughness: rms 0.1 nm, correlation length 5.0 nm
Roughness mobility, no AlN 5.616e+05 cm2/Vs
Roughness mobility, AlN conformal 4.625e+05 cm2/Vs
Roughness mobility, AlN independent 1.514e+04 cm2/Vs
Surface edge above E_F, no AlN 1.29 eV
Density rise at fixed surface potential 3.91e+12 cm^-2
```
